# Island-density flux exponents above one in surfactant-mediated growth: verification in Python

```python
# RESULT UNDER TEST: island density N ~ F**chi at fixed coverage theta = F*t.
#   diffusion-limited capture:             chi = i/(i+2)       < 1 for all finite i
#   attachment-limited compact islands:    chi = (2i+1)/(i+5)  < 2, above 1 for i > 4
# (for i = 1 the second value is approached logarithmically).
# Symbols: n adatoms per site, N stable islands per site, F flux (ML/s),
# i critical size, K nucleation coefficient (dN/dt = K n**(i+1)),
# kappa edge coefficient (an island of s atoms gains kappa*sqrt(s)*n atoms/s),
# R1 sum of sqrt(s) over islands per site, u = ln(theta).
# Lengths in the rate equations are in units of sqrt(area per site).
import numpy as np
from scipy.integrate import solve_ivp
from scipy.constants import k as k_B, e as q_e


def run(rhs, u_start, y_start, u_eval):
    # The unknowns are logarithms of size up to several hundred, so the
    # relative tolerance must be tight to keep their absolute error small.
    sol = solve_ivp(rhs, (u_start, u_eval[-1]), y_start, method="LSODA",
                    t_eval=u_eval, rtol=1e-11, atol=1e-11, max_step=0.05)
    assert sol.success and sol.y.shape[1] == len(u_eval)
    return sol.y


def attachment(i, lnF, lnkap, lnK, u_eval, seed=0, n_edge=0.0):
    """Rows ln n, ln N, ln R1. seed=1 gives islands their birth size i+1."""
    u0 = (3*lnF - 2*lnkap - lnK)/(i + 5) - 4.0
    lnN = lnK + (i + 2)*u0 - lnF - np.log(i + 2)
    ln_point = lnkap + lnN + 2*u0 - lnF - np.log(2*(i + 4))
    lnR = ln_point
    if seed:
        lnR = np.logaddexp(ln_point, lnN + 0.5*np.log(i + 1))

    def rhs(u, y):
        a, b, c = y
        grow = max(1 - n_edge*np.exp(-a), 0.0)
        ln_birth = lnK + (i + 1)*a - lnF + u
        da = np.exp(u - a) - grow*np.exp(lnkap + c - lnF + u)
        dc = 0.5*grow*np.exp(lnkap + a + b - c - lnF + u)
        if seed:
            da -= (i + 1)*np.exp(ln_birth - a)
            dc += np.sqrt(i + 1)*np.exp(ln_birth - c)
        return [da, np.exp(ln_birth - b), dc]
    return run(rhs, u0, [u0, lnN, lnR], u_eval)


def diffusion(i, lnF, ln_capture, lnK, u_eval):
    """Rows ln n, ln N for constant capture number (loss = capture*n*N)."""
    u0 = (2*lnF - ln_capture - lnK)/(i + 3) - 4.0
    lnN = lnK + (i + 2)*u0 - lnF - np.log(i + 2)

    def rhs(u, y):
        a, b = y
        return [np.exp(u - a) - np.exp(ln_capture + b - lnF + u),
                np.exp(lnK + (i + 1)*a - lnF + u - b)]
    return run(rhs, u0, [u0, lnN], u_eval)


# ---- exponents from integrated rate equations, against the derived laws ----
h = 0.2
end = np.array([0.0])
print("chi: i | diff. integrated, law | att. integrated, law | quasi-steady")
for i in (1, 2, 3, 4, 5, 6, 8, 12, 30):
    lnF = -12.0*(i + 3)/2
    chi_d = (diffusion(i, lnF + h, 0, 0, end)[1, 0]
             - diffusion(i, lnF - h, 0, 0, end)[1, 0])/(2*h)
    law_d = i/(i + 2)
    assert abs(chi_d - law_d) < 2e-3 and chi_d < 1
    lnF = -12.0*(i + 5)/3
    chi_a = (attachment(i, lnF + h, 0, 0, end)[1, 0]
             - attachment(i, lnF - h, 0, 0, end)[1, 0])/(2*h)
    y = attachment(i, lnF, 0, 0, end)[:, 0]
    g = np.exp((i + 1)*y[0] - lnF - y[1])      # d ln N / d ln theta
    law_a = (2*i + 1)/(i + 5)
    quasi = 2*i/(i + 3)
    assert abs(chi_a - (law_a - 3*g/(i + 5))) < 5e-4
    if i == 1:
        g_one, chi_one = g, chi_a
        assert 0.45 < chi_a < 0.5
    else:
        assert abs(chi_a - law_a) < 2e-3
        assert abs(chi_a - quasi) > 0.02       # the quasi-steady law fails
    assert chi_a < 2
    if i != 4:
        assert (chi_a > 1) == (i > 4)
    print(f"{i:3d} | {chi_d:.4f} {law_d:.4f} | {chi_a:.4f} {law_a:.4f} | {quasi:.4f}")
print(f"i=1 attachment: d lnN/d ln(theta) = {g_one:.4f} (slow logarithm)")

# ---- no coverage, early or late, lets diffusion-limited growth reach one ----
for i in (1, 6, 30):
    lnF = -12.0*(i + 3)/2
    grid = np.linspace(-14.0, 0.0, 281)
    local = (diffusion(i, lnF + h, 0, 0, grid)[1]
             - diffusion(i, lnF - h, 0, 0, grid)[1])/(2*h)
    assert local.max() < (i + 1)/(i + 3) + 1e-3 < 1
    print(f"i={i}: largest diffusion-limited chi at any coverage {local.max():.4f}")


# ---- cell solution: diffusion to an island of radius R in a cell of radius L ----
def lifetimes(N, A, D, k_edge):
    """Adatom lifetime (s): diffusion part and edge part; A = island coverage."""
    q = 1 - A
    diff = (-np.log(A)/(4*q) - 0.25 - q/8)/(np.pi*N*D)
    edge = q/(2*k_edge*np.sqrt(np.pi*N*A))
    return diff, edge


R_t, L_t, D_t, k_t, m = 5.0, 30.0, 1.0, 0.05, 500
step = (L_t - R_t)/m
centre = R_t + step*(np.arange(m) + 0.5)
link = D_t*(R_t + step*np.arange(1, m))/step
matrix = np.zeros((m, m))
idx = np.arange(m - 1)
matrix[idx, idx] += link
matrix[idx + 1, idx + 1] += link
matrix[idx, idx + 1] -= link
matrix[idx + 1, idx] -= link
matrix[0, 0] += R_t/(step/(2*D_t) + 1/k_t)
profile = np.linalg.solve(matrix, centre*step)
mean_numeric = np.sum(profile*centre)/np.sum(centre)
mean_formula = sum(lifetimes(1/(np.pi*L_t**2), (R_t/L_t)**2, D_t, k_t))
assert abs(mean_numeric/mean_formula - 1) < 1e-3

# ---- worked example: rough parameters, silicon on As-covered Si(111) ----
T, i_c, theta = 870.0, 6, 0.1
E_diff, E_edge, E_crit = 0.8, 0.6, 1.0          # eV
D_pref, spacing = 1e-3, 0.384                   # cm2/s, nm
E_kink, E_des, attempt = 0.8, 3.0, 1e13         # eV, eV, 1/s
kT = k_B*T/q_e
site_cm2 = np.sqrt(3)/2*(spacing*1e-7)**2
D = D_pref/site_cm2*np.exp(-E_diff/kT)


def coefficients(barrier):
    k_edge = D*np.exp(-barrier/kT)
    kappa = 2*np.sqrt(np.pi)*k_edge
    return k_edge, kappa, kappa*np.sqrt(i_c)*np.exp(E_crit/kT)


k_edge, kappa, K = coefficients(E_edge)
u_end = np.array([np.log(theta)])
fluxes = np.array([0.003, 0.01, 0.03])


def density(F, seed=1, n_edge=0.0, K_used=K):
    return np.exp(attachment(i_c, np.log(F), np.log(kappa), np.log(K_used),
                             u_end, seed, n_edge)[1, 0])


def slope(values):
    return np.log(values[-1]/values[0])/np.log(fluxes[-1]/fluxes[0])


N_main = np.array([density(F) for F in fluxes])
N_point = np.array([density(F, seed=0) for F in fluxes])
chi_main, chi_point = slope(N_main), slope(N_point)
assert abs(chi_point - 13/11) < 0.01
assert 1 < chi_main < chi_point
print(f"T = {T:.0f} K, kT = {kT:.5f} eV, i = {i_c}, coverage = {theta} ML")
print(f"E_diff, E_edge, E_crit = {E_diff}, {E_edge}, {E_crit} eV")
print(f"D prefactor = {D_pref:.0e} cm2/s, lattice spacing = {spacing} nm")
print(f"area per site = {site_cm2:.3e} cm2, D = {D:.3e} sites/s")
print(f"kappa = {kappa:.3e} 1/s, K = {K:.3e} 1/s")
for F, N in zip(fluxes, N_main):
    print(f"F = {F:.3f} ML/s: N = {N:.3e} per site = {N/site_cm2:.3e} cm^-2")
print(f"effective chi, birth size included = {chi_main:.3f}")
print(f"effective chi, birth size neglected = {chi_point:.3f}")


# ---- stochastic growth, every island followed atom by atom ----
def stochastic(F, N_guess, rng, target=2500):
    sites = target/N_guess
    n_scale = (F**3/(kappa**2*K))**(1/(i_c + 5))
    steps = int(np.ceil(theta/(0.005*n_scale)))
    dt = theta/F/steps
    size = np.zeros(4*target)
    count, free = 0, 0
    for _ in range(steps):
        free += rng.poisson(F*sites*dt)
        n = free/sites
        born = rng.poisson(K*n**(i_c + 1)*sites*dt)
        gain = rng.poisson(kappa*np.sqrt(size[:count])*n*dt)
        size[:count] += gain
        free -= int(gain.sum()) + (i_c + 1)*born
        assert free >= 0 and count + born < len(size)
        size[count:count + born] = i_c + 1
        count += born
    return count/sites


rng = np.random.default_rng(1)
N_sim = np.array([stochastic(fluxes[j], N_main[j], rng) for j in (0, 2)])
chi_sim = slope(N_sim)
# 2500 islands and a finite time step leave an error of a few per cent
assert np.all(np.abs(N_sim/N_main[[0, 2]] - 1) < 0.07)
assert abs(chi_sim - chi_main) < 0.04
print(f"stochastic/rate-equation N: {N_sim[0]/N_main[0]:.3f}, {N_sim[1]/N_main[2]:.3f}")
print(f"effective chi, stochastic simulation = {chi_sim:.3f}")


# ---- raise the edge barrier from zero, with diffusion to stable islands ----
# K leaves out the diffusion resistance of reaching a critical cluster, which
# makes N too high at zero barrier; the fall in N from 0 to 0.2 eV is an artefact.
def cell_density(F, barrier):
    ke, kap, Kb = coefficients(barrier)
    u0 = np.log(F**3/(kap**2*Kb))/(i_c + 5) - 4.0
    lnN = np.log(Kb/F/(i_c + 2)) + (i_c + 2)*u0

    def rhs(u, y):
        n, N, A = np.exp(y)
        birth = Kb*n**(i_c + 1)
        caught = n/sum(lifetimes(N, A, D, ke))
        t = np.exp(u)/F
        return [t*(F - caught - (i_c + 1)*birth)/n, t*birth/N,
                t*(caught + (i_c + 1)*birth)/A]
    y = run(rhs, u0, [u0, lnN, lnN + np.log(i_c + 1)], u_end)
    return np.exp(y[1, 0])


chi_cell = []
for barrier in (0.0, 0.2, 0.4, 0.6):
    values = np.array([cell_density(F, barrier) for F in fluxes])
    chi_cell.append(slope(values))
    print(f"cell model, edge barrier {barrier:.1f} eV: chi = {chi_cell[-1]:.3f}, "
          f"N(0.01 ML/s) = {values[1]/site_cm2:.2e} cm^-2")
assert chi_cell[0] < 0.9 and chi_cell[-1] > 1

# ---- size of neglected effects at the middle flux ----
F = fluxes[1]
grid = np.linspace(np.log(2e-4), np.log(theta), 1500)
y = attachment(i_c, np.log(F), np.log(kappa), np.log(K), grid, seed=1)
n_peak = np.exp(y[0].max())
theta95 = np.exp(grid[np.argmax(y[1] > y[1, -1] + np.log(0.95))])
diff, edge = lifetimes(N_main[1], theta, D, k_edge)
n_edge = np.exp(-E_kink/kT)
chi_detach = slope(np.array([density(f, n_edge=n_edge) for f in fluxes]))
K_bare = K*np.exp(E_edge/kT)
chi_bare = slope(np.array([density(f, K_used=K_bare) for f in fluxes]))
subcritical = i_c*n_peak**(i_c - 1)*np.exp(E_crit/kT)
desorbed = attempt*np.exp(-E_des/kT)*n_peak/F
assert diff/edge < 0.1 and theta95 < theta and subcritical < 0.1 and desorbed < 0.01
print(f"peak adatom density = {n_peak:.3e} per site")
print(f"95% of islands exist at coverage {theta95:.4f} ML")
print(f"mean island spacing = {np.sqrt(site_cm2/N_main[1])*1e7:.0f} nm")
print(f"diffusion/edge resistance at 0.1 ML = {diff/edge:.4f}")
print(f"edge equilibrium density (E_kink {E_kink} eV) = {n_edge:.2e} per site")
print(f"chi with edge detachment = {chi_detach:.3f}")
print(f"atoms in critical clusters/adatoms at peak = {subcritical:.2e}")
print(f"desorbed fraction (E_des {E_des} eV, {attempt:.0e} 1/s) = {desorbed:.1e}")
print(f"chi if critical clusters are not passivated = {chi_bare:.3f}")
print("every check passed")
```

Running it gives:

```
chi: i | diff. integrated, law | att. integrated, law | quasi-steady
  1 | 0.3333 0.3333 | 0.4861 0.5000 | 0.5000
  2 | 0.5000 0.5000 | 0.7143 0.7143 | 0.8000
  3 | 0.6000 0.6000 | 0.8750 0.8750 | 1.0000
  4 | 0.6667 0.6667 | 1.0000 1.0000 | 1.1429
  5 | 0.7143 0.7143 | 1.1000 1.1000 | 1.2500
  6 | 0.7500 0.7500 | 1.1818 1.1818 | 1.3333
  8 | 0.8000 0.8000 | 1.3077 1.3077 | 1.4545
 12 | 0.8572 0.8571 | 1.4706 1.4706 | 1.6000
 30 | 0.9394 0.9375 | 1.7429 1.7429 | 1.8182
i=1 attachment: d lnN/d ln(theta) = 0.0277 (slow logarithm)
i=1: largest diffusion-limited chi at any coverage 0.3389
i=6: largest diffusion-limited chi at any coverage 0.7719
i=30: largest diffusion-limited chi at any coverage 0.9394
T = 870 K, kT = 0.07497 eV, i = 6, coverage = 0.1 ML
E_diff, E_edge, E_crit = 0.8, 0.6, 1.0 eV
D prefactor = 1e-03 cm2/s, lattice spacing = 0.384 nm
area per site = 1.277e-15 cm2, D = 1.818e+07 sites/s
kappa = 2.155e+04 1/s, K = 3.276e+10 1/s
F = 0.003 ML/s: N = 2.790e-06 per site = 2.185e+09 cm^-2
F = 0.010 ML/s: N = 1.061e-05 per site = 8.312e+09 cm^-2
F = 0.030 ML/s: N = 3.421e-05 per site = 2.679e+10 cm^-2
effective chi, birth size included = 1.088
effective chi, birth size neglected = 1.182
stochastic/rate-equation N: 1.039, 1.032
effective chi, stochastic simulation = 1.085
cell model, edge barrier 0.0 eV: chi = 0.749, N(0.01 ML/s) = 2.76e+08 cm^-2
cell model, edge barrier 0.2 eV: chi = 0.783, N(0.01 ML/s) = 2.21e+08 cm^-2
cell model, edge barrier 0.4 eV: chi = 1.024, N(0.01 ML/s) = 4.67e+08 cm^-2
cell model, edge barrier 0.6 eV: chi = 1.125, N(0.01 ML/s) = 7.08e+09 cm^-2
peak adatom density = 7.303e-03 per site
95% of islands exist at coverage 0.0099 ML
mean island spacing = 110 nm
diffusion/edge resistance at 0.1 ML = 0.0113
edge equilibrium density (E_kink 0.8 eV) = 2.32e-05 per site
chi with edge detachment = 1.087
atoms in critical clusters/adatoms at peak = 7.74e-05
desorbed fraction (E_des 3.0 eV, 1e+13 1/s) = 3.1e-05
chi if critical clusters are not passivated = 0.896
every check passed
```
